High-field susceptibility of a model SrRuO₃ t2g band

PROBLEM

I treat the t2g band of SrRuO₃ as a rigid model band with 3 states per spin and formula unit (f.u.). Both spins have the density of states

N(ε) = (9/4w)(1 − ε²/w²) for |ε| ≤ w, zero outside.

Assumed model parameters:
- half-width w = 1.5 eV
- electrons per f.u. n = 4
- zero-field moment m = 1.6 μB per f.u.
- volume per f.u. Ω = 60 Å³

Conventions: m = n↑ − n↓ is the moment in μB, and ↑ means moment along the internal field H. I take T = 0, spin moments with g = 2, and exchange energy −I m²/4 per f.u.

Find (a) the I that makes m stationary at H = 0, (b) whether this state is stable, (c) χ = dM/dH there, and the linear change of m for μ0H = 1 T.

SOLUTION

Step 1: stationarity. I fill the spin bands to levels ε↑ and ε↓, with n↑ = (n + m)/2 and n↓ = (n − m)/2. An electron added at ε_σ costs ε_σ, so dE_band/dm = (ε↑ − ε↓)/2. The total energy is

E = E_band − I m²/4 − μB μ0H m,

and dE/dm = 0 gives

Δ ≡ ε↑ − ε↓ = I m + 2μB μ0H.

The integral of N from ε↓ to ε↑ is n↑ − n↓ = m. The average over that window is therefore N̄ = m/Δ, and at H = 0 with m ≠ 0

I N̄(m) = 1.

Step 2: response. Since dε_σ/dn_σ = 1/N_σ, with N_σ = N(ε_σ), I get d²E/dm² = D/2, where

D = 1/(2N↑) + 1/(2N↓) − I.

D > 0 makes the stationary point a local minimum. Differentiating the stationarity condition gives D dm = 2μB μ0 dH. With M = μB m/Ω,

χ = 2μ0μB²/(Ω D).

Step 3: levels. With x = ε/w, the filling is n_σ = 3/2 + (9/4)(x_σ − x_σ³/3). Setting x_σ = 2 sin θ turns the last bracket into (2/3) sin 3θ, so

x_σ = 2 sin[(1/3) arcsin(2n_σ/3 − 1)].

n↑ = 2.80, so ε↑ = 1.03 eV and N↑ = 0.796 eV⁻¹.
n↓ = 1.20, so ε↓ = −0.201 eV and N↓ = 1.47 eV⁻¹.

(a) Δ = 1.23 eV, so N̄ = 1.30 eV⁻¹ and I = 1/N̄ = 0.768 eV.

(b) D = 0.628 eV + 0.339 eV − 0.768 eV = 0.199 eV. This is positive, so the moment is locally stable. As a check I take m = 0, where both levels coincide and N = 1.42 eV⁻¹. There I N = 1.09 > 1, so D = 1/N − I is negative and the nonmagnetic state is unstable.

(c) In SI units,

χ = 2 × (1.08 × 10⁻⁵² J m³) / [(6.00 × 10⁻²⁹ m³)(3.19 × 10⁻²⁰ J)] = 1.13 × 10⁻⁴ (dimensionless).

The linear moment change at 1 T is 2μB μ0H/D = 5.81 × 10⁻⁴, in μB per f.u.

These values belong to the model band with the assumed parameters.